\section*{Why annealing copper vias before polishing reduces later permanent protrusion}

\section{A surface that does not stay flat}

A through-silicon via is a deep hole in silicon filled with plated copper. Plating also leaves an overburden, a copper layer over the wafer, which polishing removes until the via is level with its surroundings. Later process steps heat the wafer again. Copper expands more than silicon, so it rises out of the hole, and after cooling some of the rise may remain and damage the layers built above. If the filled via is annealed before polishing, less permanent rise appears later.

Two irreversible processes take place in the anneal: the copper flows, which relaxes its stress, and its grains grow. Their effects differ. Grain growth removes loosely packed boundary material and by itself makes the copper shrink, so it cannot be what pushes the surface up. A model of one copper column separates the two effects and shows what the anneal must accomplish.

\section{Height as a function of state}

Let the column have radius $a$ and depth $h$, be supported at the bottom, and sit in a wide, elastic silicon body. All strains are small and measured relative to freely expanding silicon. Tension is positive. The side wall is first taken to slide freely without opening a gap, so the axial stress in the copper is zero, while the two lateral stresses are equal to $\sigma$. There are no voids, and the as-plated copper is stress-free at $T_0=25\,^\circ$C.

Heating and grain growth would give free copper the same strain in every direction,
\begin{equation}
m=\Delta\alpha\,(T-T_0)+g ,
\end{equation}
where $\Delta\alpha$ is the expansion mismatch and $g$ the linear strain due to grain growth. Flow conserves volume: a lateral flow strain $e$ in each of two directions comes with an axial strain $-2e$.

The hole wall also moves. Around the hole the radial displacement is $u=B/r$, with radial strain $-B/r^2$ and hoop strain $+B/r^2$. These sum to zero, so the radial stress is $2G$ times the radial strain, $-2GB/r^2$, where $G$ is the shear modulus of silicon. At $r=a$ it must equal $\sigma$, which gives $B=-\sigma a^2/(2G)$ and $u/a=-\sigma/(2G)$. Copper in tension pulls the wall inward.

With Young modulus $E$ and Poisson ratio $\nu$ of copper, the lateral fit between copper and hole requires
\begin{equation}
m+e+\frac{1-\nu}{E}\sigma=-\frac{\sigma}{2G}.
\end{equation}
Hence
\begin{equation}
\sigma=-M(m+e),\qquad \frac1M=\frac{1-\nu}{E}+\frac1{2G}.
\label{eq:stress}
\end{equation}
The axial strain, which multiplied by $h$ is the height of the surface, is
\begin{equation}
z=m-2e-\frac{2\nu}{E}\sigma .
\end{equation}
Equation (\ref{eq:stress}) gives $e=-m-\sigma/M$. Inserting this,
\begin{align}
z&=m+2m+\frac{2\sigma}{M}-\frac{2\nu}{E}\sigma\nonumber\\
&=3m+\left[\frac{2(1-\nu)}{E}+\frac1G-\frac{2\nu}{E}\right]\sigma
=3m+C\sigma,\\
C&=\frac{2(1-2\nu)}{E}+\frac1G .\nonumber
\end{align}
The flow strain has dropped out. This is a volume balance: $3m$ is the free volume change, the first part of $C$ is the elastic dilation of copper under tension, and the second is the narrowing of the hole.

After a temperature cycle that returns to its starting temperature, the thermal part of $m$ cancels. The permanent rise is
\begin{equation}
\Delta H=h\left[C(\sigma_{\rm end}-\sigma_{\rm start})+3(g_{\rm end}-g_{\rm start})\right].
\label{eq:rise}
\end{equation}
Within this model it holds for any volume-conserving flow law. Polishing defines the start. The anneal prevents a permanent rise if it leaves the copper, at the moment of polishing, with the stress and grain state in which the later step will also leave it.

\section{What grain growth does to the volume}

Let $d$ be the mean distance between boundary crossings along a random line. A boundary element presents to such a line its area times $|\cos\theta|$, where $\theta$ is the angle between the line and the normal of the element. Averaged over directions this factor is $1/2$. The number of crossings per length, $1/d$, is therefore half the boundary area per volume, and that area is $2/d$. If each unit of boundary area carries an excess volume $v$, growth from $d_0$ to $d$ gives
\begin{equation}
3g=-2v\left(\frac1{d_0}-\frac1d\right)<0 .
\end{equation}
Without flow, $e=0$ and $\sigma=-Mg$, a tension. The height change is then $hg(3-CM)$. For the parameters below $CM=1.563$, so the bracket is positive and the surface sinks.

\section{How flow leaves a rise behind}

For the axial stress zero, the power dissipated per volume is $2\sigma\dot e$. Writing it as $|\sigma|\dot\varepsilon$, with $\dot\varepsilon\ge0$ the equivalent flow rate, gives $\dot e=\tfrac12\,{\rm sign}(\sigma)\,\dot\varepsilon$.

One contribution to $\dot\varepsilon$ is creep by diffusion along grain boundaries. The stress difference acts over a distance of order $d$, so the flux varies as $\sigma/d$. It passes through a boundary section of fixed thickness and width of order $d$, which makes the current independent of $d$. Dividing the transported volume by the grain volume gives a rate proportional to $\sigma/d^3$. Write it as $b|\sigma|$, where $b$ rises steeply with temperature. At fixed temperature and grain size,
\begin{equation}
\dot\sigma=-M\dot e=-\frac{Mb}{2}\sigma ,
\end{equation}
so stress decays exponentially with time constant $2/(Mb)$.

The other contribution is dislocation glide, $\dot\varepsilon_0(|\sigma|/\sigma_y)^n$ with large $n$, which keeps the stress from rising much above the yield stress $\sigma_y$ during slow heating or cooling. Coarser grains have a lower $\sigma_y$.

On heating, the confined copper goes into compression. Flow removes that compression by squeezing the column thinner and longer. On cooling, the copper shrinks and goes into tension. It must flow back to return to its old height, but flow becomes very slow while tension remains. Through $C\sigma$, this tension holds the hole narrower and the copper more dilated than at the start, so the surface stays high.

\section{Numbers for one via}

Take a via $5\,\mu$m wide and $50\,\mu$m deep, with rough typical parameters: $E=120$ GPa, $\nu=0.34$, $G=67$ GPa and $\Delta\alpha=14$ ppm/K. They give $M=77.1$ GPa and $C=20.26$ per TPa, of which 14.93 comes from the hole. Each MPa of retained tension is worth $hC=1.013$ nm of height.

The grains start at $d_0=0.3\,\mu$m and approach $d_L=2.0\,\mu$m according to $d(d^2)/dt=(d_L^2-d^2)/t_g$, with $t_g=300$ s at $400\,^\circ$C and an activation energy of 0.90 eV. The excess volume is $v=0.03$ nm. The yield stress is 25 MPa plus $110\,{\rm MPa}\,\mu{\rm m}^{1/2}/\sqrt d$. Creep runs at $3\times10^{-4}$ per second at $400\,^\circ$C, 100 MPa and $d=1\,\mu$m, with activation energy 1.08 eV and a further factor $1/T$, where $T$ is here the absolute temperature. For glide, $\dot\varepsilon_0=10^{-6}$ per second and $n=50$. Yield stress and glide are taken to be independent of temperature.

The later step heats at 5 K/min to $400\,^\circ$C, holds for 30 min, cools at the same rate and rests for 24 h at $25\,^\circ$C. An anneal before polishing follows the same schedule with its own peak temperature.

Without an anneal, the hold is long compared with the creep relaxation time of 69 s at the final grain size, so the compression disappears. Cooling brings the copper to its yield stress, 103 MPa. During the rest, glide lowers the tension. Integrating $\dot\sigma=-(M\dot\varepsilon_0/2)(\sigma/\sigma_y)^n$ from near yield, and dropping the starting term because it is of order one beside the time term, gives
\begin{equation}
\frac{\sigma}{\sigma_y}\simeq\left[\frac{(n-1)M\dot\varepsilon_0t}{2\sigma_y}\right]^{-1/(n-1)}
\simeq(1.6\times10^3)^{-1/49}\simeq0.86 .
\end{equation}
This is the final stress of about 88 MPa found by the full time integration. The permanent rise is
\begin{equation}
\Delta H=89.6\ {\rm nm}-8.5\ {\rm nm}\simeq81\ {\rm nm},
\end{equation}
the first term from stress and the second from grain growth.

With a $400\,^\circ$C anneal, this rise goes into the $3\,\mu$m overburden and is polished away. The copper then enters the later step with 88.4 MPa and $d=2.0\,\mu$m. The hot hold erases the stress again, no grain growth is left, and the same cooling and rest restore 88.4 MPa. Both differences in (\ref{eq:rise}) vanish, and the computed permanent rise is zero to the printed 0.01 nm. This cancellation needs the same final tension after both steps; a difference of 10 MPa would change the height by about 10 nm. After a day of rest the cooling rate hardly matters, but the length of the rest does. By the estimate above, copper polished after only one hour of rest would still carry about 94 MPa, and the later step would lower it by about 6 nm. Permanent therefore means after equal rests of one day. Glide continues slowly, and the annealed surface sinks by about 6 nm within a month of the later step and by about 10 nm within a year.

The hot surface still moves. With the stress relaxed at $400\,^\circ$C, the thermal term is $3\Delta\alpha(375\,{\rm K})h=788$ nm. The rise above the polished level is 779 nm without the anneal and 698 nm with it. The anneal lowers the hot rise by just the permanent part.

\section{Separating the two causes}

The processes can be switched off one at a time, with all other settings fixed. Growth without flow lowers the surface by 4 nm. Flow without growth raises it by 194 nm, and a $400\,^\circ$C anneal removes that rise as well. With neither, nothing permanent remains. In this model relaxation is therefore the cause of the rise, and the anneal removes the rise by letting this relaxation happen before polishing.

Growth reduces the rise from 194 to 81 nm. Only 8.5 nm of this is densification. The rest comes from softening: the final tension is 88 MPa instead of 192 MPa. Growth that is still unfinished at polishing is consequently a source of later movement, as cooler anneals show:

\begin{center}
\begin{tabular}{lccc}
Anneal & $\sigma$ at polish & $d$ at polish & Later change\\
($^\circ$C) & (MPa) & ($\mu$m) & (nm)\\
none & 0 & 0.30 & $+81$\\
150 & 28 & 0.30 & $+53$\\
200 & 178 & 0.36 & $-98$\\
250 & 139 & 0.66 & $-55$\\
300 & 104 & 1.32 & $-17$\\
400 & 88 & 2.00 & $0$
\end{tabular}
\end{center}

At $150\,^\circ$C the relaxation time is $8.8\times10^3$ s, much longer than the hold, and most of the relaxation is left for later. At $200\,^\circ$C the stress relaxes but the grains remain fine and strong. Cooling by 175 K at 1.08 MPa/K could build up 189 MPa, and 178 MPa is still there at polishing. The later step coarsens the grains and ends at 88 MPa. The stress term is then $1.013\times(88.4-178.3)=-91$ nm, and the remaining densification adds $-7$ nm. With these rates the via ends up recessed by more than the unannealed via protrudes. Somewhere between 150 and $200\,^\circ$C the later change passes through zero, because the unfinished relaxation happens to leave a stress close to the final one. Apart from such a coincidence, a surface that stays level in this model needs finished grain growth and an anneal hot enough for cooling to bring the copper close to its yield stress; 94 MPa at the end of cooling is enough, because a day of glide takes it to the same 88 MPa. The hot compression need not have vanished completely: cooling from $400\,^\circ$C could change the stress by $1.08\times375=405$ MPa, more than the 206 MPa between yield in compression and yield in tension.

\section{What a real via changes}

The dimensions and the $400\,^\circ$C step are in the range used for copper vias, and measured permanent protrusions run very roughly from tens to hundreds of nanometres. The computed zero is a property of the model, however, and real annealed vias can still protrude.

The weakest assumption is the sliding wall. A wall shear stress $\tau$ over the whole depth balances an axial stress $s$ when $2\pi ah\tau=\pi a^2s$. For $s=88$ MPa this needs only $\tau=2.2$ MPa, and a bonded wall can be expected to carry more. Suppose instead that the wall sticks below $200\,^\circ$C and slides above. On cooling, the height freezes at that temperature. The thermal term contributes 368 nm, grain growth $-8.5$ nm, and tension near yield about 104 nm, close to the integrated result of 465 nm. A $400\,^\circ$C anneal again removes the later rise, because the copper passes $200\,^\circ$C in the same state each time. An anneal at $150\,^\circ$C never frees the wall and leaves the full 465 nm. A wall that stays bonded at all temperatures lies outside this uniform-column model.

The sliding wall must also be able to pull on the copper. If a gap opens on cooling instead, the copper ends free of stress and keeps the flow strain $e=-m$ it acquired when hot. The permanent rise is then $h(2\Delta\alpha\times375\,{\rm K}+3g)=525-8.5\simeq517$ nm, much more than 81 nm. A $400\,^\circ$C anneal removes this later rise too, because the next heating to $400\,^\circ$C only closes the gap again.

The stuck wall leaves a mean tension of 432 MPa, which might open voids. While the wall holds, they would relieve the tension rather than lift the surface. Where the wall slides, voids add their own volume to the balance: at the same stress and grain size, 0.1 percent of the via volume raises the surface by 50 nm. If they form during the later step, the anneal has not used up that part of the rise.

Other corrections are smaller here. The overburden resists motion at the via mouth. If it shears at yield around the rim, its restraint is $2t\sigma_y/(\sqrt3\,a)=142$ MPa for thickness $t=3\,\mu$m. Applied against the motion during heating, cooling and the rest, and then removed for an hour before the polished level is fixed, it changes the later result from zero to $-6$ nm. For any restraint above a few tens of MPa this change reflects the short free rest rather than the size of the restraint: once released, the copper has had one hour instead of a day to glide down from its yield stress. One minute of free rest gives about $-14$ nm, and a full day gives zero. Silicon is anisotropic; shear moduli of 51 and 80 GPa change the 90 nm stress term to 110 and 79 nm at the same stress. A creep rate ten times higher or lower leaves the 81 nm unchanged to the printed digits, because yield and glide set the final tension. The cooler anneals are sensitive to it: a tenth of the creep rate turns the $200\,^\circ$C entry from $-98$ to about $+22$ nm, and ten times the rate turns the $150\,^\circ$C entry from $+53$ to about $-40$ nm.

The limiting grain size was also taken to be independent of temperature. If a hotter later step allows further growth, the state changes again and the surface moves with it. An anneal protects the polished surface to the extent that stress, grains, voids and any gap at the wall have already reached the state in which later processing will leave them. The numerical output below lists the parameters and the main results.

\section*{Computed results}
\begin{verbatim}
via depth 50 um, diameter 5 um, overburden 3 um
copper E 120 GPa, nu 0.34; silicon G 67 GPa
expansion mismatch 14 ppm/K; ramp 5 K/min
hold 30 min; rest 24 h at 25 C
grain start 0.3 um, limit 2.0 um; excess volume 0.03 nm
growth time at 400 C 300 s, energy 0.90 eV
creep at 400 C, 100 MPa, 1 um: 3.0e-04 /s, 1.08 eV
yield = 25 MPa + 110 MPa um^0.5/sqrt(d)
glide 1e-06 /s at yield, power 50
yield at start and limit grain: 226, 103 MPa
M = 77.1 GPa; thermal stress slope 1.080 MPa/K
C = 20.26 per TPa; copper part 5.33, hole part 14.93
height per stress 1.013 nm/MPa; C*M = 1.563
finite elements / formula, stress: 0.99975
finite elements / formula, axial strain: 1.00003
creep relaxation time 25 C, start/limit grain: 1.53e+09, 4.53e+11 s
creep relaxation time 150 C, start/limit grain: 8.78e+03, 2.60e+06 s
creep relaxation time 400 C, start/limit grain: 2.33e-01, 6.91e+01 s
no anneal: stress at polish 0.0, after later step 88.4 MPa
no anneal: grain at polish 0.300, after 2.000 um
no anneal: permanent rise 81.07 nm, hot rise 779 nm
400 C anneal: stress at polish 88.4, after later step 88.4 MPa
400 C anneal: grain at polish 2.000, after 2.000 um
400 C anneal: permanent rise -0.00 nm, hot rise 698 nm
no anneal, stress part 89.6 nm, grain part -8.5 nm
150 C anneal: stress 28.1 MPa, grain 0.30 um, rise 52.8 nm
200 C anneal: stress 178.3 MPa, grain 0.36 um, rise -97.8 nm
250 C anneal: stress 139.3 MPa, grain 0.66 um, rise -54.5 nm
300 C anneal: stress 104.1 MPa, grain 1.32 um, rise -16.7 nm
flow only: rise 194.3 nm; after 400 C anneal 0.00 nm
flow only: final stress 191.8 MPa
growth only: rise -4.07 nm
neither: size of rise 0.00 nm
wall stuck below 200 C: rise 465 nm; after 400 C anneal -0.00 nm
wall stuck, 150 C anneal: rise 465 nm
wall stuck: mean tension after cooling 432 MPa
wall shear that balances the final stress: 2.2 MPa
overburden restraint 142 MPa: later rise -6.0 nm
voids of 0.1 percent volume: rise 50 nm
silicon G 51 GPa: stress part 110 nm at same stress
silicon G 80 GPa: stress part 79 nm at same stress
creep x 0.1: rise 81.1 nm, after 400 C anneal -0.00 nm
creep x 10: rise 81.1 nm, after 400 C anneal -0.00 nm
\end{verbatim}
